**Hydrogen cascade matrix, line yields and the fraction reaching 2s**

The program computes dipole rates $A_{jk}$ among hydrogen $nl$ levels up to $n=6$, the branching ratios $P_{jk}=A_{jk}/A_j$, and the cascade matrix $C=(1-P)^{-1}$. $C_{ij}$ is the probability that an atom started in $i$ visits $j$, and $C_{ij}P_{jk}$ is the mean number of $j\to k$ photons. Selected rates are compared with a golden-rule calculation that uses finite-difference radial functions and explicit sums over photon directions and polarizations; the largest relative deviation is $5.7\times10^{-5}$. Probability, photon-number and energy balances are asserted in exact rational arithmetic. Yields and final populations are asserted against the matrix exponential of the rate equations, with a largest yield deviation of $1.2\times10^{-14}$, and dwell times against a steady-state solve. The reabsorption limit is asserted against a chain with explicit return loops. For a statistical $n=4$ mixture, the output shows a 2s fraction of 0.0348 with free escape and 0.2441 when $np\to1s$ photons with $n\ge3$ are reabsorbed locally.

## Verification by program

```python
"""Radiative cascade of hydrogen nl levels, electric dipole emission only.

Result under test: with branching ratios P[j][k] = A_jk / A_j, the matrix
C = (1 - P)^(-1) holds the probabilities C[i][j] that an atom started in i
visits j.  The mean number of j->k photons is C[i][j] P[j][k], and
C[i][1s] + C[i][2s] = 1, because 1s and 2s have no dipole decay here.
A_jk = rate_unit * (1/n'^2 - 1/n^2)^3 * max(l,l')/(2l+1) * rho^2,
where rho is the radial dipole integral in reduced-mass Bohr radii.
"""
from fractions import Fraction
from functools import lru_cache
from math import comb, factorial
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm
from scipy.special import lpmv

N_MAX = 6
levels = [(n, l) for n in range(1, N_MAX + 1) for l in range(n)]
index = {level: i for i, level in enumerate(levels)}
size = len(levels)
GROUND, META = index[(1, 0)], index[(2, 0)]


def name(level):
    return f"{level[0]}{'spdfgh'[level[1]]}"


# Physical scales with reduced mass
mass_ratio = const.m_p / (const.m_p + const.m_e)
bohr = const.physical_constants["Bohr radius"][0] / mass_ratio
rydberg = const.Rydberg * mass_ratio
omega_unit = 2 * np.pi * const.c * rydberg
rate_unit = (omega_unit**3 * const.e**2 * bohr**2
             / (3 * np.pi * const.epsilon_0 * const.hbar * const.c**3))


def radial_series(n, l):
    """Powers and rational coefficients of the unnormalized polynomial."""
    return [(l + k, Fraction((-1)**k * comb(n + l, n - l - 1 - k),
                             factorial(k)) * Fraction(2, n)**(l + k))
            for k in range(n - l)]


def norm_square(n, l):
    return (Fraction(2, n)**3 * factorial(n - l - 1)
            / (2 * n * factorial(n + l)))


def rho_square(upper, lower):
    decay = Fraction(1, upper[0]) + Fraction(1, lower[0])
    integral = sum(a * b * factorial(p + q + 3) / decay**(p + q + 4)
                   for p, a in radial_series(*upper)
                   for q, b in radial_series(*lower))
    return norm_square(*upper) * norm_square(*lower) * integral**2


def relative_rate(upper, lower):
    (n, l), (n2, l2) = upper, lower
    if n2 >= n or abs(l - l2) != 1:
        return Fraction(0)
    return ((Fraction(1, n2**2) - Fraction(1, n**2))**3
            * Fraction(max(l, l2), 2 * l + 1) * rho_square(upper, lower))


def branching(rates):
    table = []
    for row in rates:
        total = sum(row)
        table.append([x / total if total else Fraction(0) for x in row])
    return table


def cascade(P):
    """Triangular substitution, from the initial level downwards."""
    C = [[Fraction(0)] * size for _ in range(size)]
    for i in range(size):
        C[i][i] = Fraction(1)
        for j in range(i - 1, -1, -1):
            C[i][j] = sum(C[i][k] * P[k][j] for k in range(j + 1, i + 1))
    return C


rates = [[relative_rate(u, v) for v in levels] for u in levels]
P = branching(rates)
C = cascade(P)
Pf, Cf = np.array(P, dtype=float), np.array(C, dtype=float)
A = rate_unit * np.array(rates, dtype=float)
A_total = A.sum(axis=1)

# Test 1: rates from the Schroedinger equation and the golden rule
step = 0.01
r = step * np.arange(1, 8001)


@lru_cache(maxsize=None)
def radial_state(n, l):
    diagonal = 1 / step**2 + l * (l + 1) / (2 * r**2) - 1 / r
    off = np.full(len(r) - 1, -0.5 / step**2)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(n - l - 1, n - l - 1))
    return energy[0], vector[:, 0]


nodes, node_weights = np.polynomial.legendre.leggauss(12)
phi_values = 2 * np.pi * np.arange(16) / 16
x, phi = np.meshgrid(nodes, phi_values, indexing="ij")
weights = np.repeat(node_weights[:, None], 16, axis=1) * 2 * np.pi / 16
s = np.sqrt(1 - x**2)
unit = np.array([s * np.cos(phi), s * np.sin(phi), x])
polarizations = (np.array([x * np.cos(phi), x * np.sin(phi), -s]),
                 np.array([-np.sin(phi), np.cos(phi), 0 * phi]))


def harmonic(l, m):
    y = lpmv(abs(m), l, x) * np.exp(1j * m * phi)
    return y / np.sqrt(np.sum(weights * abs(y)**2))


def golden_rule_rate(upper, lower, m):
    """Sum over final m', photon direction and polarization."""
    energy_u, u = radial_state(*upper)
    energy_v, v = radial_state(*lower)
    hartree = const.e**2 / (4 * np.pi * const.epsilon_0 * bohr)
    omega = (energy_u - energy_v) * hartree / const.hbar
    radial = np.sum(u * v * r)
    intensity = 0.0
    for m2 in range(-lower[1], lower[1] + 1):
        overlap = weights * harmonic(lower[1], m2).conj() * harmonic(upper[1], m)
        dipole = const.e * bohr * radial * np.sum(overlap * unit, axis=(1, 2))
        for pol in polarizations:
            amplitude = np.tensordot(dipole, pol, axes=1)
            intensity += np.sum(weights * abs(amplitude)**2)
    return (omega**3 * intensity
            / (8 * np.pi**2 * const.epsilon_0 * const.hbar * const.c**3))


rate_error = 0.0
for upper, lower in [((2, 1), (1, 0)), ((3, 1), (2, 0)), ((3, 1), (1, 0)),
                     ((4, 0), (3, 1)), ((4, 1), (3, 2)), ((4, 2), (3, 1))]:
    formula = A[index[upper], index[lower]]
    for m in range(upper[1] + 1):
        ratio = golden_rule_rate(upper, lower, m) / formula
        rate_error = max(rate_error, abs(ratio - 1))
# the finite-difference grid limits the accuracy
assert rate_error < 1e-3

# Test 2: exact balances of probability, photon number and energy
for i, (n_i, l_i) in enumerate(levels):
    assert C[i][GROUND] + C[i][META] == 1
    energy_out = sum(C[i][j] * P[j][k]
                     * (Fraction(1, levels[k][0]**2) - Fraction(1, levels[j][0]**2))
                     for j in range(size) for k in range(j))
    assert energy_out == (C[i][GROUND] + C[i][META] / 4 - Fraction(1, n_i**2))
    if n_i >= 3:
        into_two = sum(C[i][j] * P[j][k] for j in range(size)
                       for k in range(j) if levels[k][0] == 2)
        direct = sum(C[i][index[(n, 1)]] * P[index[(n, 1)]][GROUND]
                     for n in range(3, N_MAX + 1))
        assert into_two + direct == 1

# Test 3: terminating power series and recursion for the 2s fraction
series = sum(np.linalg.matrix_power(Pf, k) for k in range(N_MAX))
assert np.allclose(series, Cf, atol=1e-12)
fraction_2s = [Fraction(0)] * size
fraction_2s[META] = Fraction(1)
for i in range(2, size):
    fraction_2s[i] = sum(P[i][k] * fraction_2s[k] for k in range(i))
assert all(fraction_2s[i] == C[i][META] for i in range(size))

# Test 4: time-dependent rate equations, with time in 2p lifetimes
scale = A_total[index[(2, 1)]]
K = (A.T - np.diag(A_total)) / scale
block = np.zeros((2 * size, 2 * size))
block[:size, :size] = K
block[size:, :size] = np.eye(size)
duration = 40 * scale / A_total[A_total > 0].min()
evolution = expm(block * duration)
final = evolution[:size, :size].T
dwell = evolution[size:, :size].T
photons = dwell[:, :, None] * (A / scale)[None, :, :]
yields = Cf[:, :, None] * Pf[None, :, :]
yield_error = np.max(abs(photons - yields))
final_error = np.max(abs(final[:, :2] - Cf[:, :2]))
assert yield_error < 1e-8 and final_error < 1e-8
steady = np.linalg.solve(-K[2:, 2:], np.eye(size - 2)).T
assert np.allclose(steady, Cf[2:, 2:] * scale / A_total[2:], rtol=1e-9, atol=1e-9)

# Test 5: local reabsorption of np->1s photons, n >= 3
blocked_rates = [row[:] for row in rates]
P_loop = Pf.copy()
for n in range(3, N_MAX + 1):
    i = index[(n, 1)]
    blocked_rates[i][GROUND] = Fraction(0)
    P_loop[i, i], P_loop[i, GROUND] = Pf[i, GROUND], 0.0
C_blocked = np.array(cascade(branching(blocked_rates)), dtype=float)
visits = np.linalg.inv(np.eye(size) - P_loop)
assert np.allclose(visits[:, :2], C_blocked[:, :2], atol=1e-10)


def mixture(n):
    w = np.zeros(size)
    for l in range(n):
        w[index[(n, l)]] = (2 * l + 1) / n**2
    return w


for n in range(3, N_MAX + 1):
    assert mixture(n) @ C_blocked[:, META] > mixture(n) @ Cf[:, META]

# Output
print(f"reduced mass / electron mass = {mass_ratio:.8f}")
print(f"reduced-mass Bohr radius = {bohr:.6e} m")
print(f"Rydberg angular frequency = {omega_unit:.6e} rad/s")
print(f"rate unit = {rate_unit:.5e} s^-1")
rho_1s, rho_2s = rho_square((3, 1), (1, 0)), rho_square((3, 1), (2, 0))
print(f"rho^2 3p-1s = {rho_1s} = {float(rho_1s):.5f}")
print(f"rho^2 3p-2s = {rho_2s} = {float(rho_2s):.5f}")
cube = (Fraction(8, 9) / Fraction(5, 36))**3
print(f"omega^3 ratio (3p-1s)/(3p-2s) = {float(cube):.3f}")
print(f"exact branching 3p->2s = {P[index[(3, 1)]][META]}")
print("transition: A in s^-1, branching ratio")
for i, u in enumerate(levels):
    for k, v in enumerate(levels):
        if u[0] <= 4 and rates[i][k]:
            print(f"{name(u)}->{name(v)}: {A[i, k]:.4e}, {Pf[i, k]:.5f}")
print("total decay rates in s^-1")
for n in (2, 3, 4):
    print(", ".join(f"{name((n, l))} {A_total[index[(n, l)]]:.4e}"
                    for l in range(n) if (n, l) != (2, 0)))
print("visit probabilities C")
for l in range(4):
    i = index[(4, l)]
    print(f"{name((4, l))}: " + ", ".join(
        f"{name(levels[j])} {Cf[i, j]:.5f}" for j in range(5, -1, -1)))
print("photons per atom from 4s, 4p, 4d, 4f, mixture")
starts = [np.eye(size)[index[(4, l)]] for l in range(4)] + [mixture(4)]
photon_total, energy_total = np.zeros(5), np.zeros(5)
for n in (4, 3, 2):
    for n2 in range(n - 1, 0, -1):
        mask = np.array([[u[0] == n and v[0] == n2 for v in levels]
                         for u in levels])
        per_start = np.array([np.sum((w @ Cf)[:, None] * Pf * mask)
                              for w in starts])
        inverse_length = rydberg * (1 / n2**2 - 1 / n**2)
        photon_total += per_start
        energy_total += per_start * const.h * const.c * inverse_length
        print(f"{n}->{n2} ({1e9 / inverse_length:.2f} nm): "
              + " ".join(f"{y:.5f}" for y in per_start))
print("all lines: " + " ".join(f"{y:.5f}" for y in photon_total))
print(f"mean line energy, n=4 mixture = {energy_total[4]:.5e} J")
w4 = mixture(4)
print(f"n=4 mixture: ends in 1s {w4 @ Cf[:, 0]:.5f}, in 2s {w4 @ Cf[:, 1]:.5f}")
print("fraction ending in 2s by initial level")
for n in range(3, N_MAX + 1):
    print(", ".join(f"{name((n, l))} {Cf[index[(n, l)], META]:.5f}"
                    for l in range(n)))
print("2s fraction of mixtures: free escape, reabsorption")
for n in range(3, N_MAX + 1):
    w = mixture(n)
    print(f"n={n}: {w @ Cf[:, META]:.5f}, {w @ C_blocked[:, META]:.5f}")
print(f"largest relative rate deviation = {rate_error:.1e}")
print(f"largest yield deviation = {yield_error:.1e}")
print("tests ok")
```

Printed output:

```
reduced mass / electron mass = 0.99945568
reduced-mass Bohr radius = 5.294654e-11 m
Rydberg angular frequency = 2.065944e+16 rad/s
rate unit = 2.67604e+09 s^-1
rho^2 3p-1s = 2187/8192 = 0.26697
rho^2 3p-2s = 2293235712/244140625 = 9.39309
omega^3 ratio (3p-1s)/(3p-2s) = 262.144
exact branching 3p->2s = 262144/2215269
transition: A in s^-1, branching ratio
2p->1s: 6.2649e+08, 1.00000
3s->2p: 6.3136e+06, 1.00000
3p->1s: 1.6725e+08, 0.88166
3p->2s: 2.2448e+07, 0.11834
3d->2p: 6.4651e+07, 1.00000
4s->2p: 2.5781e+06, 0.58414
4s->3p: 1.8354e+06, 0.41586
4p->1s: 6.8187e+07, 0.83904
4p->2s: 9.6681e+06, 0.11897
4p->3s: 3.0651e+06, 0.03772
4p->3d: 3.4754e+05, 0.00428
4d->2p: 2.0625e+07, 0.74559
4d->3p: 7.0376e+06, 0.25441
4f->3d: 1.3788e+07, 1.00000
total decay rates in s^-1
2p 6.2649e+08
3s 6.3136e+06, 3p 1.8970e+08, 3d 6.4651e+07
4s 4.4136e+06, 4p 8.1267e+07, 4d 2.7663e+07, 4f 1.3788e+07
visit probabilities C
4s: 3d 0.00000, 3p 0.41586, 3s 0.00000, 2p 0.58414, 2s 0.04921, 1s 0.95079
4p: 3d 0.00428, 3p 0.00000, 3s 0.03772, 2p 0.04199, 2s 0.11897, 1s 0.88103
4d: 3d 0.00000, 3p 0.25441, 3s 0.00000, 2p 0.74559, 2s 0.03011, 1s 0.96989
4f: 3d 1.00000, 3p 0.00000, 3s 0.00000, 2p 1.00000, 2s 0.00000, 1s 1.00000
photons per atom from 4s, 4p, 4d, 4f, mixture
4->3 (1875.63 nm): 0.41586 0.04199 0.25441 1.00000 0.55087
4->2 (486.27 nm): 0.58414 0.11897 0.74559 0.00000 0.29181
4->1 (97.25 nm): 0.00000 0.83904 0.00000 0.00000 0.15732
3->2 (656.47 nm): 0.04921 0.04199 0.03011 1.00000 0.45786
3->1 (102.57 nm): 0.36665 0.00000 0.22430 0.00000 0.09301
2->1 (121.57 nm): 0.58414 0.04199 0.74559 1.00000 0.71488
all lines: 2.00000 1.08399 2.00000 3.00000 2.26575
mean line energy, n=4 mixture = 1.98567e-18 J
n=4 mixture: ends in 1s 0.96521, in 2s 0.03479
fraction ending in 2s by initial level
3s 0.00000, 3p 0.11834, 3d 0.00000
4s 0.04921, 4p 0.11897, 4d 0.03011, 4f 0.00000
5s 0.06475, 5p 0.11871, 5d 0.04028, 5f 0.01092, 5g 0.00000
6s 0.07196, 6p 0.11848, 6d 0.04509, 6f 0.01629, 6g 0.00487, 6h 0.00000
2s fraction of mixtures: free escape, reabsorption
n=3: 0.03945, 0.33333
n=4: 0.03479, 0.24408
n=5: 0.02795, 0.19092
n=6: 0.02252, 0.15335
largest relative rate deviation = 5.7e-05
largest yield deviation = 1.2e-14
tests ok
```
